ISING AND BLOCH WALLS: LIMITS AND SCALING

Student: I have a ferroelectric with free energy density

F = −a Pz²/2 + (K − a) Py²/2 + b (Pz² + Py²)²/4 + g |P′|²/2.

Dimensional analysis should give me the wall energy up to a number. Why solve anything?

Lecturer: Let us count. Take a, b, g, K > 0, a flat wall with normal x, Px = 0, and a prime for d/dx. Since P depends on x alone and Px = 0, div P = 0 and there is no bound charge. Strain is left out. With Ps² = a/b,

F = −a²/(4b) + b (P² − Ps²)²/4 + K Py²/2 + g |P′|²/2.

The uniform minima are Pz = ±Ps, and the wall energy σ is the excess over them per unit area. Four constants in units of energy, length and charge leave one pure number, κ = K/a. Hence

σ = Ps² √(ga) · s(κ).

Your "number" is a function, and dimensional analysis does not supply it.

Student: Then I guess the simplest wall, Py = 0. It never sees K, so s is a constant.

Lecturer: That is the Ising wall: Pz = Ps tanh(x/Lᵢ), Lᵢ = √2 √(g/a), with energy σᵢ = (4/3) Ps² √(ga/2), so s = 2√2/3. Now add a small Py = u(x). Its modes obey

−g u″ + [K − a sech²(x/Lᵢ)] u = λu.

The function u = sech(x/Lᵢ) solves this with λ = K − a/2. It has no node, so λ is the lowest eigenvalue. For K < a/2 it is negative, and the Ising wall is unstable.

Student: Unstable towards what? A linear mode has no amplitude.

Lecturer: Keep its shape and let the width go free: Pz = Ps tanh(x/L), Py = ±A sech(x/L). Then P² = Ps² − (Ps² − A²) sech²(x/L). The equilibrium equations are

g Pz″ = −a Pz + b P² Pz,
g Py″ = (K − a) Py + b P² Py.

The first requires g/L² = b (Ps² − A²)/2. The second requires the same, and also g/L² = K. So

L = √(g/K), A = Ps √(1 − 2κ).

A is real and nonzero for κ < 1/2, which is where the Ising wall is unstable.

Student: Two signs. Are they different walls, or one wall written twice?

Lecturer: Compute the sense of rotation:

Pz Py′ − Py Pz′ = ∓(Ps A/L) sech(x/L).

It keeps one sign through the wall, and the mirror y → −y reverses it. F is even in Py, so the two hands have equal energy.

Student: And the energy?

Lecturer: The first integral of the equilibrium equations makes the gradient term equal to the local excess, so σ = ∫ g|P′|² dx. The integrals of sech⁴ and sech² tanh² over the line are 4/3 and 2/3, so

σ = (4/3)(g/L)(Ps² + A²/2) = 2√(gK) Ps² (1 − 2κ/3).

Thus s = 2√κ (1 − 2κ/3) for κ < 1/2. On the Ising branch s = 2√2/3.

SMALL K

Student: As K → 0 that vanishes. But Pz still has to pass through zero, and that costs energy of order a.

Lecturer: Pz passes through zero, but P need not. Fix |P| = Ps and let θ be the angle from the z axis. The excess is Ps² (gθ′² + K sin²θ)/2. Its first integral is gθ′² = K sin²θ, so sin θ = sech(x/L), and σ = 2√(gK) Ps². The width diverges as K^(−1/2) and the energy vanishes as K^(1/2).

Student: Where does the factor 1 − 2κ/3 come from, then?

Lecturer: From a slight shrinking, |P| = Ps(1 − η). To leading order it costs a Ps² η² and saves 2η K Ps² sin²θ. The minimum is at η = κ sin²θ, with a gain of Ps² K² sin⁴θ/a. Integrating sech⁴ gives a total gain of (4/3) Ps² K² L/a, which is the fraction 2κ/3 of the leading energy. The gradient of η costs about g Ps² η²/L² = K Ps² η², smaller than a Ps² η² by a factor of order κ. The angle's response enters at second order, because the rotation was already stationary.

NEAR THE TRANSITION

Student: At κ = 1/2 your two formulas agree. So nothing happens there?

Lecturer: Put δ = 1 − 2κ and expand for small positive δ:

A/Ps = √δ,
L/Lᵢ = (1 − δ)^(−1/2) = 1 + δ/2 + …,
σ/σᵢ = √(1 − δ) (1 + δ/2) = 1 − 3δ²/8 + ….

Energy and slope are continuous. The curvature of σ/σᵢ with respect to κ jumps from −3 to 0. The component Py starts as a square root, so it reveals the transition at lower order than the energy does.

LARGE K

Student: Beyond the transition, then, K drops out.

Lecturer: From σᵢ and Lᵢ, yes. The transverse stiffness still contains it: λ = K (1 − 1/(2κ)). For large κ this tends to K, the stiffness of the uniform domain, with a leading relative reduction of 1/(2κ).

THE OTHER PARAMETERS

Student: You varied K. What if I vary a and hold the rest?

Lecturer: Insert Ps² = a/b:

a/2 < K: σ = (2√2/3) √g a^(3/2)/b,
a/2 > K: σ = (2√(gK)/b)(a − (2/3)K).

For small a the power is 3/2. For large a the law is linear, with the constant offset −(2/3)K in the bracket as its correction. The line is the tangent to the Ising curve at a/2 = K. That curve is convex, so the tangent lies below it: for a/2 > K the chiral wall has less energy than the Ising wall.

Student: And b and g?

Lecturer: Neither enters κ, so neither produces a crossover. At fixed a, K and g, σ ∝ 1/b and the widths do not change. At fixed a, K and b, both σ and the widths scale as √g. These powers hold for small and large values alike, with no correction within this continuum model.

Student: Could I find the transition by extending the small-K law until it meets the Ising plateau?

Lecturer: No. Setting 2√κ = 2√2/3 gives κ = 2/9, while the transition is at 1/2. At κ = 2/9 the chiral wall has 0.852 of the plateau energy.

NUMBERS

Student: Give me a case near the isotropic point K = 0.

Lecturer: Take a model uniaxial ferroelectric with the free energy F, whose K is tuned by a dimensionless parameter w. Define w₀ as the value of w where K = 0, and assume K = k (w − w₀) for w > w₀, with a, b and g independent of w. All parameters are assumed: a = 10⁸ J m/C², Ps = 0.5 C/m², g = 10⁻¹⁰ J m³/C² and k = 10⁹ J m/C². The transition lies at w − w₀ = a/(2k) = 0.0500, and the two limiting laws cross at 0.0222.

w − w₀ = 0.002: κ = 0.0200, L = 7.07 nm, A = 0.490 C/m², σ = 6.98 mJ/m²
w − w₀ = 0.01: κ = 0.100, L = 3.16 nm, A = 0.447 C/m², σ = 14.8 mJ/m²
w − w₀ = 0.04: κ = 0.400, L = 1.58 nm, A = 0.224 C/m², σ = 23.2 mJ/m²
w − w₀ = 0.08: κ = 0.800, Lᵢ = 1.41 nm, Py = 0, σᵢ = 23.6 mJ/m²

Student: The last two energies hardly differ. Why call them different walls?

Lecturer: In the third row σ is 1.61 % below the plateau, and the law 3δ²/8 gives 1.50 %. Yet Py at the centre is 44.7 % of Ps. The first number is of order δ², the second of order √δ.